# Projecting gate-oxide breakdown life from test to use voltage

## Question

Capacitors with a silicon dioxide dielectric are held at a constant gate voltage until they break down. At $V_0=3.0$ V the fraction of them that has failed by time $t$ is

$$F_1(t)=1-\exp\!\left[-\left(\frac{t}{\eta}\right)^{\beta}\right],$$

with characteristic life $\eta=\eta_0=1000$ s and Weibull slope $\beta=1.2$. The characteristic life depends on voltage as

$$\eta(V)=\eta_0\left(\frac{V}{V_0}\right)^{-n},\qquad n=44,$$

while $\beta$ does not depend on voltage. A product contains $R=10000$ times the oxide area of one capacitor. At most $F=100$ ppm of the products may fail within $t=3.1558\times10^{8}$ s, which is ten years.

Unless a part says otherwise, assume that breakdown spots arise independently and uniformly over the area, that the bias is continuous, that test and use temperatures are equal, and that the first breakdown is the failure.

**(a)** Derive the life distribution of the product. Find its characteristic life at 3.0 V.

**(b)** What characteristic life must one test capacitor have at the use voltage?

**(c)** Find the highest allowed use voltage, and show how much of the reduction from 3.0 V is due to time, to area and to the small failed fraction.

**(d)** How does the failed fraction respond to a small overvoltage? Evaluate the case of 5 %.

**(e)** Replace the power law by an exponential law with the same life and the same local slope at 3.0 V. Show that the allowed voltage is lower, and find it.

**(f)** How far does the answer to (c) move with errors in $n$ and $\beta$, and with the finite number of capacitors tested?

**(g)** Estimate separately the effects of a test made colder than the use, of a series voltage drop in the test, and of a spread in oxide quality between products.

**(h)** Suppose that the product survives one breakdown and fails at the second. Find the new allowed voltage.

**(i)** Set the model beside a real thin oxide.

## Model answers

### (a) From one capacitor to the product

One capacitor survives to time $t$ with probability $S_1=1-F_1=\exp[-(t/\eta)^\beta]$. The product consists of $R$ such areas and survives only if every one of them does. Since they fail independently, the probabilities multiply:

$$S=S_1^{\,R}=\exp\!\left[-R\left(\frac{t}{\eta}\right)^\beta\right].$$

Writing $R=(R^{1/\beta})^\beta$ brings the factor inside the power:

$$S=\exp\!\left[-\left(\frac{t}{\eta R^{-1/\beta}}\right)^\beta\right].$$

This is again a Weibull law with the same slope. Its characteristic life, the time at which a fraction $1-e^{-1}=63.2\,\%$ has failed, is

$$\eta_{\rm prod}=\eta R^{-1/\beta}.$$

Here $R^{1/\beta}=10000^{1/1.2}=2154.4$, so at 3.0 V

$$\eta_{\rm prod}=\frac{1000\ \text{s}}{2154.4}=0.4642\ \text{s}.$$

A larger slope means a narrower distribution of lifetimes. The weakest of many areas then lies closer to the typical one, and the area penalty is smaller.

The scaling was tested by simulation. For each of 2000 products, 10000 capacitor lifetimes were drawn and the shortest was kept. These minima gave a characteristic life of 0.4540 s and a slope of 1.216. The life is 2.2 % below the formula, which is comparable with the sampling error of about 2.4 % expected for 2000 products.

### (b) The life required of one capacitor

Setting the failed fraction of products equal to $F$ gives

$$1-F=\exp\!\left[-R\left(\frac{t}{\eta}\right)^\beta\right].$$

Take the logarithm and define $h=-\ln(1-F)$:

$$R\left(\frac{t}{\eta}\right)^\beta=h.$$

The series $h=F+F^2/2+\dots$ shows that $h$ exceeds $F$ by a relative amount of only about $F/2=5\times10^{-5}$. Dividing by $R$, taking the power $1/\beta$ and solving for $\eta$ gives

$$\eta_{\rm req}=t\left(\frac{R}{h}\right)^{1/\beta}=t\;R^{1/\beta}\;h^{-1/\beta}.$$

The area factor is 2154.4 and the percentile factor $h^{-1/\beta}$ is 2154.3. They nearly coincide because the numbers chosen have $R=1/F$. Hence

$$\eta_{\rm req}=3.1558\times10^{8}\times2154.4\times2154.3\ \text{s}=1.4647\times10^{15}\ \text{s}.$$

This long time is not a prediction that the product lasts so long. It is the 63.2 % point of a single small capacitor, placed so far out that the early tail of the distribution is thin enough. At ten years the failed fraction of single capacitors must be $h/R\approx10^{-8}$.

### (c) The allowed voltage

The voltage law must supply the required life:

$$\eta_0\left(\frac{V}{V_0}\right)^{-n}=\eta_{\rm req}.$$

Dividing by $\eta_0$ and taking the power $-1/n$,

$$V=V_0\left(\frac{\eta_{\rm req}}{\eta_0}\right)^{-1/n}
=V_0\left\{\frac{\eta_0}{t}\left[\frac{-\ln(1-F)}{R}\right]^{1/\beta}\right\}^{1/n}.$$

Let $L=\ln(\eta_{\rm req}/\eta_0)=\ln(1.4647\times10^{12})=28.013$. Then

$$V=V_0e^{-L/n}=3.0\,e^{-28.013/44}\ \text{V}=3.0\,e^{-0.6367}\ \text{V}=1.587\ \text{V}.$$

The answer is about 1.59 V. A numerical search for the voltage at which the product's failed fraction equals 100 ppm gives the same 1.5872 V.

The life ratio is a product of three factors, so the voltage is reduced in three steps:

- Extending the life from 1000 s to ten years, a factor $3.1558\times10^5$, lowers 3.0 V to 2.250 V.
- Going to the product area lowers this to 1.890 V.
- Going from 63.2 % to 100 ppm failures lowers it to 1.587 V.

The voltage is multiplied by 0.75, 0.84 and 0.84 in turn. These multipliers do not depend on the order, although the differences in volts do.

The intermediate value 2.250 V is also a limiting case. If $\beta\to\infty$ at fixed $\eta_0$ and $n$, then $(R/h)^{1/\beta}\to1$: all capacitors fail at the same time, and neither area nor percentile matters. For the actual slope, the statistics cost as much as 0.66 V.

Rounding needs care. At 1.59 V the model gives 110 ppm, slightly above the limit, and at 1.58 V it gives 79 ppm. A specification to two decimals must therefore be rounded down to 1.58 V.

### (d) Response to overvoltage

For small failed fractions, $1-e^{-x}\approx x$ with $x=R(t/\eta)^\beta$. Inserting $\eta\propto V^{-n}$,

$$F\approx R\left(\frac{t}{\eta_0}\right)^\beta\left(\frac{V}{V_0}\right)^{n\beta}\propto V^{n\beta},\qquad n\beta=44\times1.2=52.8.$$

Raising the voltage by 5 % divides every characteristic life by $1.05^{44}=8.56$. The failed fraction grows by about $8.56^{1.2}\approx13$, from 100 ppm to 1314 ppm. This assumes that the overvoltage lasts for the full ten years.

The same steepness works in the other direction: changing the permitted failed fraction by a factor of two moves the allowed voltage by only $\ln2/52.8=1.3\,\%$. The allowed voltage thus depends only weakly on the permitted failed fraction. Its uncertainty from the fitted parameters is a separate matter, treated in part (f).

### (e) An exponential voltage law

Let $\eta=\eta_0\exp[\gamma(V_0-V)]$. Its logarithmic slope is $d\ln\eta/dV=-\gamma$. For the power law, $\ln\eta=\ln\eta_0-n\ln(V/V_0)$, so the slope is $-n/V$, which at $V_0$ equals $-n/V_0$. Matching the two gives $\gamma=n/V_0$. The required life is unchanged, so

$$\frac{n}{V_0}(V_0-V)=L\quad\Longrightarrow\quad V_{\rm exp}=V_0\left(1-\frac{L}{n}\right).$$

With $y=L/n$, the power law gives $V_0e^{-y}$ and the exponential law $V_0(1-y)$. The function $g(y)=e^{-y}-1+y$ vanishes at $y=0$ and has derivative $1-e^{-y}>0$ for $y>0$. Hence $e^{-y}>1-y$, and the exponential law gives the lower voltage whenever the required life exceeds the test life. Numerically,

$$V_{\rm exp}=3.0\,(1-0.6367)\ \text{V}=1.090\ \text{V}.$$

The choice of law moves the answer by about 0.50 V. Data near the test voltage hardly reveal the difference. At $V=V_0(1-d)$ the logarithms of the two lives differ by

$$n[-\ln(1-d)-d]=n\left(\frac{d^2}{2}+\frac{d^3}{3}+\dots\right),$$

which is second order in $d$. For $d=0.1$ the full expression is 0.236, so the lives differ by a factor of only about 1.27. Choosing between the laws therefore needs tests over a wide voltage range, which take long if the range extends down towards the use voltage, or a physical reason for one of them.

### (f) Errors in the parameters

From $\ln V=\ln V_0-L/n$, at fixed $\eta_0$ and $\beta$,

$$\frac{\partial\ln V}{\partial n}=\frac{L}{n^2}=\frac{28.013}{44^2}=0.0145.$$

An error of 4 in $n$ thus moves the voltage by about 5.8 %, or 0.09 V. The full formula gives 1.489 V for $n=40$ and 1.674 V for $n=48$.

The slope enters through $L=\ln(t/\eta_0)+(1/\beta)\ln(R/h)$. At fixed $\eta_0$ and $n$,

$$\frac{\partial\ln V}{\partial\beta}=-\frac1n\frac{\partial L}{\partial\beta}=\frac{\ln(R/h)}{n\beta^2}=\frac{18.42}{44\times1.44}=0.29.$$

An error of 0.1 in $\beta$ moves the voltage by about 2.9 %, or 0.05 V. The full formula gives 1.538 V for $\beta=1.1$ and 1.630 V for $\beta=1.3$. By contrast $V\propto\eta_0^{1/n}$, so a 20 % error in $\eta_0$ matters by only $\ln1.2/44=0.4\,\%$.

To see the effect of a finite test, 2000 sets of 50 capacitor lifetimes were drawn at 3.0 V. For each set $\beta$ and $\eta_0$ were fitted by maximum likelihood, with $n$ held at 44. The projected voltages had a median of 1.597 V, and 90 % of them lay between 1.491 V and 1.700 V. The median lies slightly above the true 1.587 V; a plausible cause, not isolated here, is that the fitted slope tends to be too high in small samples.

The upper end shows the risk. A user who believes 1.700 V exceeds the true limit by a factor 1.071, and by part (d) the failed fraction is then about $1.071^{52.8}\approx37$ times the intended one.

### (g) Three neglected effects

If all lives are multiplied by a factor $a$, then $\eta_0$ becomes $a\eta_0$ and the allowed voltage is multiplied by $a^{1/n}$.

**Temperature.** Suppose that the 1000 s were measured at 300 K, while the product runs at 378 K. Let the life follow $\exp(E_a/k_BT)$, with a rough activation energy $E_a=0.6$ eV that does not depend on voltage. The life at use is shorter by

$$\exp\!\left[\frac{E_a}{k_B}\left(\frac1{300\ \text{K}}-\frac1{378\ \text{K}}\right)\right]=120.$$

The voltage becomes $1.587\times120^{-1/44}\ \text{V}=1.423$ V.

**Series drop.** If 0.05 V was lost in contacts and leads during the test, the oxide had its life of 1000 s at 2.95 V. With a negligible drop in use, and with $n=44$ for the oxide itself, the proportionality $V\propto V_0$ gives $1.587\times2.95/3.0\ \text{V}=1.561$ V. If $n$ was fitted to applied voltages without correcting for the drop, it is in error too, and the shift can be larger or even change sign.

**Spread between products.** Let the life in each product be multiplied by $e^s$, where $s$ is common to the whole product and normally distributed with mean zero and standard deviation $\sigma=1$. The values $\eta_0$ and $\beta$ now describe a product with $s=0$. Test capacitors drawn from many products would show a smaller slope, and the estimate below would not apply to values fitted to them. The small failed fraction of one product is multiplied by $e^{-\beta s}$. To average this, complete the square in the exponent:

$$-\frac{s^2}{2\sigma^2}-\beta s=-\frac{(s+\beta\sigma^2)^2}{2\sigma^2}+\frac{\beta^2\sigma^2}{2}.$$

The first term integrates to the same value as the original normal density, so the mean failed fraction rises by

$$e^{\beta^2\sigma^2/2}=e^{0.72}=2.054.$$

By part (d) the voltage falls to $1.587\times2.054^{-1/52.8}\ \text{V}=1.566$ V. The average uses the small-fraction form and fails when $\sigma$ is so large that weak products are nearly certain to break.

### (h) One breakdown tolerated

Let $x=R(t/\eta)^\beta$. One area is broken with probability $p=1-e^{-x/R}\approx x/R$. The probability of no broken area is $(1-p)^R=e^{-x}$. That of exactly one is $Rp(1-p)^{R-1}$, which tends to $xe^{-x}$ for large $R$. Failure now means two or more:

$$F=1-(1+x)e^{-x}.$$

Expanding to second order,

$$(1+x)\left(1-x+\frac{x^2}{2}\right)=1-\frac{x^2}{2}+O(x^3),$$

so $F\approx x^2/2$ and $x\approx\sqrt{2F}=0.01414$. The full equation gives $x=0.01421$. In part (b) the allowed value was $h\approx10^{-4}$, so the mean number of breakdowns may now be 142 times larger. Since $x\propto V^{n\beta}$,

$$V=1.587\times142^{1/52.8}\ \text{V}=1.743\ \text{V}.$$

The gain of 0.16 V is available only if the circuit works with the leakage of one broken spot for the rest of its life, and if that spot does not hasten the next. Growth of the leakage after breakdown is not modelled.

### (i) Comparison with a real oxide

The parameters are round numbers in the rough regime of silicon dioxide about 2 nm thick, for which voltage exponents in the forties and slopes somewhat above one have been reported. Logic circuits with such oxides have used supplies of roughly 1.2 to 1.5 V, somewhat below the result of part (c). Dividing voltage by thickness gives nominal fields of 15.0 MV/cm in the test and 7.9 MV/cm in use. The true oxide fields differ, because the flat-band voltage and the band bending in gate and substrate have been left out. An assumption with great weight is that one power law holds from 3.0 V down to the use voltage. Replacing it by the exponential law lowers the answer by 0.50 V, the largest shift among the cases computed in parts (e) to (h). Real products may also contain local defects that fail early and do not belong to the fitted distribution; they would make 1.59 V too optimistic by an amount this model cannot give. The shifts in parts (e) to (h) are separate estimates, each with the other settings held fixed, and do not form a combined error bar. The values are collected in the numerical output.

## Calculated quantities

```
Test voltage: 3.0 V
Characteristic life in test: 1000 s
Weibull slope: 1.2 (no unit)
Voltage exponent: 44 (no unit)
Area ratio: 10000 (no unit)
Allowed failed fraction: 100 ppm
Ten years: 3.1558e+08 s
Time factor: 3.1558e+05 (no unit)
Area factor: 2154.4 (no unit)
Percentile factor: 2154.3 (no unit)
Total life factor: 1.4647e+12 (no unit)
Natural log of total factor: 28.013 (no unit)
Required test-area life: 1.4647e+15 s
Voltage after time factor only: 2.250 V
Voltage after time and area factors: 1.890 V
Allowed use voltage, formula: 1.5872 V
Allowed use voltage, root search: 1.5872 V
Failed fraction at 1.58 V: 79 ppm
Failed fraction at 1.59 V: 110 ppm
Product life at 3.0 V, formula: 0.4642 s
Product life at 3.0 V, sampled: 0.4540 s
Product slope, sampled: 1.216 (no unit)
Sampled products: 2000 (count)
Power of V in failed fraction: 52.8 (no unit)
Life loss factor at 5 % overvoltage: 8.56 (no unit)
Failed at 5 % overvoltage: 1314 ppm
Rough oxide thickness: 2.0 nm
Nominal test field: 15.0 MV/cm
Nominal use field: 7.9 MV/cm
Use voltage, exponential law: 1.090 V
Use voltage, exponent 40: 1.489 V
Use voltage, exponent 48: 1.674 V
Use voltage, slope 1.1: 1.538 V
Use voltage, slope 1.3: 1.630 V
Devices per fitted set: 50 (count)
Fitted sets: 2000 (count)
Fitted use voltage, 5 % quantile: 1.491 V
Fitted use voltage, median: 1.597 V
Fitted use voltage, 95 % quantile: 1.700 V
Rough activation energy: 0.6 eV
Cold test temperature: 300 K
Use temperature: 378 K
Thermal life loss factor: 120 (no unit)
Use voltage after cold test: 1.423 V
Series drop in test: 0.05 V
Use voltage with series drop: 1.561 V
Spread of ln(life) among products: 1.0 (no unit)
Failure increase from spread: 2.054 (no unit)
Use voltage with spread: 1.566 V
Mean breakdowns, one tolerated: 0.01421 (count)
Use voltage, one breakdown tolerated: 1.743 V
```
